# Linear-to-flat current of a ballistic nanowire at fixed barrier density: a program that tests the result

```python
"""
Result under test: ballistic nanowire, one parabolic subband, T = 0, density n
at the barrier top held fixed:
    I = (g q^2/h) V        for q V <= 4 E_F
    I = (g q/h) 4 E_F      for q V >= 4 E_F
g   : degeneracy including spin;  E_F : equilibrium Fermi energy above the subband
E_S, E_D : source and drain Fermi levels measured from the barrier-top subband
Energies in eV, lengths in nm, bias V in volts (same number as q V in eV).
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import bisect, brentq
from scipy.special import expit, jn_zeros

q, hbar = sc.e, sc.hbar
HB2 = hbar**2 / sc.m_e / q * 1e18            # hbar^2/m_e in eV nm^2
kB = sc.k / q                                # eV/K

# ---- rough typical inputs: back-gated InAs nanowire ----
g = 2
m_bulk, gap, eps_wire = 0.023, 0.35, 15.0
diameter, oxide, eps_eff = 25.0, 100.0, 2.2
length, mean_free_path = 100.0, 150.0
n = 0.03                                     # electrons per nm
contact_share = 0.25                         # C_source/C_gate = C_drain/C_gate
T_use = 4.2
radius = diameter / 2

# ---- subband edges of a hard-wall cylinder with a nonparabolic bulk band ----
alpha = (1 - m_bulk)**2 / gap


def band(wave_number_squared):
    gam = HB2 * wave_number_squared / (2 * m_bulk)
    return (np.sqrt(1 + 4 * alpha * gam) - 1) / (2 * alpha)


zeros = [jn_zeros(0, 1)[0], jn_zeros(1, 1)[0]]
for ang, zero in enumerate(zeros):           # radial finite-difference check
    N = 600
    h = 1 / (N + 0.5)
    r = (np.arange(N) + 0.5) * h
    diag = 2 / h**2 + ang**2 / r**2
    off = -(r[:-1] + h / 2) / (h**2 * np.sqrt(r[:-1] * r[1:]))
    low = eigh_tridiagonal(diag, off, select='i', select_range=(0, 0))[0][0]
    assert abs(low / zero**2 - 1) < 1e-3
kperp2 = (zeros[0] / radius)**2
edge1, edge2 = band(kperp2), band((zeros[1] / radius)**2)
spacing = edge2 - edge1
m = m_bulk * (1 + 2 * alpha * edge1)
assert abs((band(kperp2 + 1e-6) - edge1) / (HB2 * 1e-6 / (2 * m)) - 1) < 1e-4

kF = np.pi * n / g
EF = HB2 * kF**2 / (2 * m)
Vsat = 4 * EF
G = g * q**2 / sc.h                          # siemens
Isat = G * Vsat
assert spacing > Vsat

# ---- T = 0: count occupied k states, find the barrier, add up velocities ----
M = 400000
dk = 4 * kF / M
k = (np.arange(M) + 0.5) * dk
E_par = HB2 * k**2 / (2 * m)
E_non = band(kperp2 + k**2) - edge1


def current_from_states(E, V, ES):
    NS, ND = np.searchsorted(E, ES), np.searchsorted(E, ES - V)
    velocity = np.gradient(E, dk) * q * 1e-9 / hbar           # m/s
    return g * q / (2 * np.pi) * dk * 1e9 * (
        velocity[:NS].sum() - velocity[:ND].sum())


def fixed_density_filling(E, V):
    lo, hi = 0.0, E[-1]
    for _ in range(60):
        mid = (lo + hi) / 2
        count = np.searchsorted(E, mid) + np.searchsorted(E, mid - V)
        if g * dk / (2 * np.pi) * count < n:
            lo = mid
        else:
            hi = mid
    return (lo + hi) / 2


for v in (0.3, 1, 2, 3, 3.9, 4.1, 6, 10):
    ES = fixed_density_filling(E_par, v * EF)
    assert abs(current_from_states(E_par, v * EF, ES)
               / (G * min(v * EF, Vsat)) - 1) < 2e-4
    u = min(v, 4)
    assert abs(ES / EF - 1 - (u / 2 + u**2 / 16)) < 2e-4
    if v < 4:
        assert abs(np.sqrt(ES / EF - v) - (1 - v / 4)) < 2e-3
    # barrier held fixed in energy instead: saturation already at E_F
    assert abs(current_from_states(E_par, v * EF, EF)
               / (G * min(v, 1) * EF) - 1) < 2e-4
# nonparabolic band: same slope, saturation at E(2 kF) - E(0)
Vsat_non = band(kperp2 + 4 * kF**2) - edge1
for V in (0.3 * Vsat_non, 0.95 * Vsat_non, 1.5 * Vsat_non):
    ES = fixed_density_filling(E_non, V)
    assert abs(current_from_states(E_non, V, ES)
               / (G * min(V, Vsat_non)) - 1) < 2e-4

# ---- finite capacitance ----
height = radius + oxide
image = np.sqrt(height**2 - radius**2)       # image line charges at +-image
ang = np.linspace(0, 2 * np.pi, 9)
px, py = radius * np.cos(ang), height + radius * np.sin(ang)
pot = np.log(np.hypot(px, py + image) / np.hypot(px, py - image))
assert np.allclose(pot, np.arccosh(height / radius), rtol=1e-10)
C_gate = 2 * np.pi * eps_eff * sc.epsilon_0 / np.arccosh(height / radius)
C_Q = q * n * 1e9 / (2 * EF)                 # F/m


def density(E):
    return g / np.pi * np.sqrt(2 * m * E / HB2)


slope = (density(EF * 1.0001) - density(EF * 0.9999)) / (0.0002 * EF)
assert abs(q * slope * 1e9 / C_Q - 1) < 1e-6


def kink_formula(r, rD):
    a = r - rD
    s = (np.sqrt(1 + 4 * a * (2 + r)) - 1) / (2 * a)
    return s**2


def kink_numeric(r, rD):
    """Bias at which the self-consistent drain filling ends, in units of E_F."""
    def drain_filling(v):
        def charge(x):
            filled = (np.sqrt(x) + np.sqrt(max(x - v, 0))) / 2
            return filled - 1 + (r * (x - 1) - rD * v) / 2
        return bisect(charge, 1e-12, 12, xtol=1e-13) - v
    return bisect(drain_filling, 0.5, 5, xtol=1e-10)


r_sum = C_gate * (1 + 2 * contact_share) / C_Q
r_drain = C_gate * contact_share / C_Q
# the filling vanishes quadratically: 1e-13 in energy is about 1e-6 in bias
for pair in ((r_sum, r_drain), (0.3, 0.0), (2.0, 0.1), (1e-5, 0), (1e3, 0)):
    assert abs(kink_numeric(*pair) / kink_formula(*pair) - 1) < 1e-5
assert abs(kink_numeric(1e-5, 0) - 4) < 1e-3
assert abs(kink_numeric(1e3, 0) - 1) < 3e-3
kink_gate = kink_formula(C_gate / C_Q, 0)
kink_all = kink_formula(r_sum, r_drain)


# ---- finite temperature at fixed density ----
def thermal(V, T):
    kT = kB * T
    kk = np.linspace(0, np.sqrt((Vsat + 45 * kT) * 2 * m / HB2), 20001)
    E = HB2 * kk**2 / (2 * m)

    def excess(x):
        f = expit((x - E) / kT) + expit((x - V - E) / kT)
        return g / (2 * np.pi) * trapezoid(f, kk) / n - 1
    x = brentq(excess, -20 * kT, Vsat + 5 * kT, xtol=1e-13, maxiter=500)
    window = kT * (np.logaddexp(0, x / kT) - np.logaddexp(0, (x - V) / kT))
    diff = expit((x - E) / kT) - expit((x - V - E) / kT)
    by_sum = trapezoid(HB2 * kk / m * diff, kk)
    assert abs(by_sum - window) < 1e-5 * EF
    return x, G * window


for V in (Vsat / 2, 2 * Vsat):
    assert abs(thermal(V, 0.05)[1] / (G * min(V, Vsat)) - 1) < 1e-3
low_bias = {}
for T in (T_use, 300.0):
    x0 = thermal(0.0, T)[0]
    low_bias[T] = expit(x0 / (kB * T))
    tiny = 1e-3 * EF
    assert abs(thermal(tiny, T)[1] / (G * tiny) / low_bias[T] - 1) < 1e-3

# ---- tunnelling and reflection at an inverted-parabola barrier ----
for eps in (-0.2, 0.0, 0.3):                 # (E - top)/(hbar omega)
    X = 15.0
    K = np.sqrt(X**2 + 2 * eps)
    psi = K**-0.5 + 0j
    start = [psi, psi * (1j * K - X / (2 * K**2))]
    sol = solve_ivp(lambda z, y: [y[1], -(z**2 + 2 * eps) * y[0]],
                    (X, -X), start, method='DOP853', rtol=1e-9, atol=1e-11)
    p, dp = sol.y[:, -1]
    incoming = (np.sqrt(K) * p
                + (dp - X / (2 * K**2) * p) / (1j * np.sqrt(K))) / 2
    assert abs(1 / abs(incoming)**2 - expit(2 * np.pi * eps)) < 1e-3
# barrier falls by 4 E_F over half its length
hw = np.sqrt(2 * Vsat * HB2 / m) / (length / 2)
w = hw / (2 * np.pi)
strict = dict(epsabs=0, epsrel=1e-10, limit=200)
window_kink = w * (np.logaddexp(0, Vsat / w) - np.log(2))
assert abs(quad(lambda E: expit(E / w), 0, Vsat, **strict)[0]
           / window_kink - 1) < 1e-8
window_deep = w * np.logaddexp(0, Vsat / w)
assert abs(quad(lambda E: expit(E / w), -40 * w, Vsat, **strict)[0]
           / window_deep - 1) < 1e-7

# ---- backscattering ----
trans = mean_free_path / (mean_free_path + length)
slabs = 5000
R1 = length / mean_free_path / slabs
Ttot = 1.0
for _ in range(slabs):                       # incoherent multiple reflections
    Ttot = Ttot * (1 - R1) / (1 - (1 - Ttot) * R1)
assert abs(Ttot / trans - 1) < 1e-3
R = 1 - trans
sat_factor = (1 - R) / (1 + R)**2
filled = int(round(n * 2 * np.pi / (g * dk * (1 + R))))
flux = (1 - R) * np.gradient(E_par, dk)[:filled].sum() * dk
assert abs(flux / Vsat / sat_factor - 1) < 1e-3

bohr = eps_wire / m * sc.physical_constants['Bohr radius'][0] * 1e9
spacing_ratio = 1 / (2 * n * bohr)

# ---- output ----
print("INPUTS (rough typical values, InAs wire)")
print(f"degeneracy g = {g}; bulk mass = {m_bulk} m_e; gap = {gap} eV")
print(f"diameter = {diameter} nm; oxide = {oxide} nm")
print(f"effective gate permittivity = {eps_eff} eps0")
print(f"barrier length = {length} nm; mean free path = {mean_free_path} nm")
print(f"density n = {n*1e7:.2e} per cm; temperature of use = {T_use} K")
print(f"source and drain capacitance, each / gate (assumed; larger for close wide contacts) = {contact_share}")
print("SUBBAND")
print(f"nonparabolicity = {alpha:.3f} per eV")
print(f"subband-edge mass = {m:.4f} m_e")
print(f"next subband above first = {spacing*1e3:.1f} meV")
print(f"k_F = {kF:.5f} per nm; E_F = {EF*1e3:.3f} meV")
print("IDEAL LAW")
print(f"conductance g q^2/h = {G*1e6:.3f} uS")
print(f"saturation voltage 4E_F/q = {Vsat*1e3:.2f} mV")
print(f"saturation current = {Isat*1e6:.4f} uA")
print(f"least source density 2n, if filled equally both ways = {2*n*1e7:.2e} per cm")
print("STATE COUNT: qV/E_F, V (mV), E_S (meV), E_D (meV), I (uA)")
for v in (1, 2, 3, 4, 6):
    ES = fixed_density_filling(E_par, v * EF)
    I = current_from_states(E_par, v * EF, ES)
    ED = round((ES - v * EF) * 1e3, 2) + 0.0          # no minus sign on zero
    print(f"  {v}  {v*EF*1e3:6.2f}  {ES*1e3:6.2f}  {ED:6.2f}  {I*1e6:.4f}")
print("(negative E_D: drain level below the subband)")
print("NEGLECTED EFFECTS")
print(f"gate capacitance (long-wire estimate) = {C_gate*1e12:.1f} pF/m")
print(f"quantum capacitance = {C_Q*1e12:.1f} pF/m")
print(f"C_gate/C_Q = {C_gate/C_Q:.4f}; C_total/C_Q = {r_sum:.4f}")
print(f"kink, gate only = {kink_gate:.3f} E_F = {kink_gate*EF*1e3:.2f} mV")
print(f"kink, all contacts = {kink_all:.3f} E_F = {kink_all*EF*1e3:.2f} mV")
print(f"kink, nonparabolic band = {Vsat_non*1e3:.2f} mV")
for T in (T_use, 300.0):
    a, b = thermal(Vsat, T)[1] / Isat, thermal(2 * Vsat, T)[1] / Isat
    print(f"T = {T} K: kT = {kB*T*1e3:.3f} meV")
    print(f"  low-bias conductance / ideal = {low_bias[T]:.4f}")
    print(f"  I/I_sat at 4E_F/q = {a:.4f}; at 8E_F/q = {b:.4f}")
print(f"barrier curvature hbar*omega = {hw*1e3:.2f} meV")
print(f"tunnel/reflection, classical filling: I/I_sat at kink = {window_kink/Vsat:.4f}")
print(f"tunnel/reflection, classical filling: I/I_sat far beyond = {window_deep/Vsat:.4f}")
print(f"backscattering: linear current factor = {trans:.3f}")
print(f"backscattering: saturated factor (pessimistic) = {sat_factor:.3f}")
print(f"effective Bohr radius = {bohr:.1f} nm (permittivity {eps_wire})")
print(f"lower bound on interaction ratio (field all inside wire), 1/(2 n a_B) = {spacing_ratio:.2f}")
print("all assertions hold")
```

It prints:

```
INPUTS (rough typical values, InAs wire)
degeneracy g = 2; bulk mass = 0.023 m_e; gap = 0.35 eV
diameter = 25.0 nm; oxide = 100.0 nm
effective gate permittivity = 2.2 eps0
barrier length = 100.0 nm; mean free path = 150.0 nm
density n = 3.00e+05 per cm; temperature of use = 4.2 K
source and drain capacitance, each / gate (assumed; larger for close wide contacts) = 0.25
SUBBAND
nonparabolicity = 2.727 per eV
subband-edge mass = 0.0297 m_e
next subband above first = 64.3 meV
k_F = 0.04712 per nm; E_F = 2.848 meV
IDEAL LAW
conductance g q^2/h = 77.481 uS
saturation voltage 4E_F/q = 11.39 mV
saturation current = 0.8825 uA
least source density 2n, if filled equally both ways = 6.00e+05 per cm
STATE COUNT: qV/E_F, V (mV), E_S (meV), E_D (meV), I (uA)
  1    2.85    4.45    1.60  0.2206
  2    5.70    6.41    0.71  0.4413
  3    8.54    8.72    0.18  0.6619
  4   11.39   11.39    0.00  0.8825
  6   17.09   11.39   -5.70  0.8825
(negative E_D: drain level below the subband)
NEGLECTED EFFECTS
gate capacitance (long-wire estimate) = 42.4 pF/m
quantum capacitance = 844.0 pF/m
C_gate/C_Q = 0.0502; C_total/C_Q = 0.0753
kink, gate only = 3.511 E_F = 10.00 mV
kink, all contacts = 3.454 E_F = 9.84 mV
kink, nonparabolic band = 11.13 mV
T = 4.2 K: kT = 0.362 meV
  low-bias conductance / ideal = 0.9997
  I/I_sat at 4E_F/q = 0.9422; at 8E_F/q = 1.0008
T = 300.0 K: kT = 25.852 meV
  low-bias conductance / ideal = 0.3339
  I/I_sat at 4E_F/q = 0.3316; at 8E_F/q = 0.6498
barrier curvature hbar*omega = 4.83 meV
tunnel/reflection, classical filling: I/I_sat at kink = 0.9532
tunnel/reflection, classical filling: I/I_sat far beyond = 1.0000
backscattering: linear current factor = 0.600
backscattering: saturated factor (pessimistic) = 0.306
effective Bohr radius = 26.7 nm (permittivity 15.0)
lower bound on interaction ratio (field all inside wire), 1/(2 n a_B) = 0.62
all assertions hold
```
